\section*{Resolved elements across the focused strip of an oblique imaging ellipsometer}

\paragraph{The result under comment.}
A camera of numerical aperture $A$ views a flat sample at the angle of incidence $\theta$, with its detector perpendicular to the camera axis. At wavelength $\lambda$ the sharp strip on the sample has the width $w$ and holds $N$ resolved elements across that width:
\begin{equation}
w=\frac{\lambda}{A^{2}\sin\theta},\qquad N=\frac{2\cot\theta}{A}.
\label{main}
\end{equation}
The comments below supply the premises, the projections and the factors of two behind these two expressions.

\paragraph{Premises and conventions.}
\begin{enumerate}
\item The sample is flat and lies in a medium of refractive index 1. The illumination is monochromatic and collimated. The camera axis points along the specularly reflected beam, at the angle $\theta$ from the sample normal, with $0<\theta<\pi/2$.
\item The lens is free of aberrations and telecentric. From every sample point it accepts the plane waves whose directions lie within the angle $\alpha$ of the axis, so $A=\sin\alpha$. The whole cone clears the sample: $\theta+\alpha<\pi/2$.
\item The detector is conjugate to a focal plane that is also perpendicular to the axis. The image is the field in this focal plane, restricted to the accepted directions and magnified by $M$. Where the focal plane lies behind the sample surface, the reflected plane waves are continued backwards to it.
\item For each setting of the polarizing elements, the detected light is described by one scalar complex amplitude.
\item A sample point counts as sharp if defocus changes the optical path between the axis and the edge of the aperture by at most $\lambda/4$.
\item A resolved element is the largest spacing of equidistant samples that determines every complex amplitude the aperture can pass.
\item The illuminated field is larger than the strip.
\end{enumerate}
The expressions in \eqref{main} are the leading order for small $A$. The expression for any $A$ allowed by the second premise is derived further on.

\paragraph{On ``along the sample'' and ``along the axis''.}
Let $s$ be the coordinate on the sample in the plane of incidence, and $y$ the coordinate on the sample perpendicular to that plane. In components along $s$ and along the outward normal, the camera axis and the transverse direction in the plane of incidence are
\begin{equation}
\hat a=(\sin\theta,\cos\theta),\qquad \hat t=(\cos\theta,-\sin\theta).
\end{equation}
Let the focal plane cut the sample at $s=0$. The sample point at $s$ has the position vector $(s,0)$, and its projections on the two directions are
\begin{equation}
z=s\sin\theta,\qquad x=s\cos\theta .
\label{proj}
\end{equation}
The first is its distance from the focal plane, the second its transverse position. A step along $y$ changes neither of them. The set of sharp points is therefore a strip that runs along $y$ and has its finite width along $s$.

\paragraph{On ``out of focus'': which part of the phase blurs.}
An accepted direction at the angle $\beta$ from the axis and the azimuth $\varphi$ around it is
\begin{equation}
\hat u=\cos\beta\,\hat a+\sin\beta\,(\cos\varphi\,\hat t+\sin\varphi\,\hat y).
\end{equation}
Compared with a wave from $s=0$, a wave that leaves the point $s$ in this direction has a path to a distant wavefront that is shorter by the projection of the position vector on $\hat u$. By \eqref{proj} this projection is $z\cos\beta+x\sin\beta\cos\varphi$, which can be sorted into three parts:
\begin{equation}
s\sin\theta+s\cos\theta\,\sin\beta\cos\varphi-s\sin\theta\,(1-\cos\beta).
\label{path}
\end{equation}
The first part is the same for all directions, so it leaves the intensity unchanged. The second part is what a point in the focal plane at $x=s\cos\theta$ would give, so it places the image without blurring it. The third part is the defocus. Its magnitude grows with $\beta$ and does not depend on $\varphi$, so it is largest on the rim of the aperture, where it equals $|z|(1-\cos\alpha)$.

\paragraph{On ``depth of field $\lambda/A^{2}$''.}
Premise 5 now reads
\begin{equation}
|z|\,(1-\cos\alpha)\le\frac{\lambda}{4}.
\label{quarter}
\end{equation}
The bracket follows from $\cos\alpha=\sqrt{1-A^{2}}$ by multiplying and dividing by $1+\cos\alpha$:
\begin{equation}
1-\cos\alpha=\frac{A^{2}}{1+\sqrt{1-A^{2}}}\;\longrightarrow\;\frac{A^{2}}{2}\qquad(A\to0).
\end{equation}
To leading order the sharp range is $|z|\le\tfrac{1}{2}\lambda/A^{2}$. It extends to both sides of the focal plane, so the full depth is
\begin{equation}
D=\frac{\lambda}{A^{2}}.
\label{depth}
\end{equation}
The symbol $D$ is the whole interval from one limit to the other. Whoever reads it as a distance to either side doubles both $w$ and $N$.

\paragraph{On ``sharp'': what a quarter wave costs.}
Take a point source that fills a circular aperture with uniform amplitude, and let $\rho$ be the aperture radius divided by its rim value. For small $A$ the defocus path is its rim value times $\rho^{2}$. At the limit of \eqref{quarter} the phase is thus $\pi\rho^{2}/2$. Equal areas of the aperture correspond to equal intervals of $q=\rho^{2}$, so the intensity at the geometrical image point, relative to perfect focus, is
\begin{equation}
\left|\int_{0}^{1}e^{-i\pi q/2}\,dq\right|^{2}
=\left(\frac{\sin(\pi/4)}{\pi/4}\right)^{2}=\frac{8}{\pi^{2}}.
\end{equation}
For a smaller rim phase $\kappa<\pi/2$ the same integral gives $[\sin(\kappa/2)/(\kappa/2)]^{2}$, which decreases as $\kappa$ grows over this range. Inside the strip the relative intensity is therefore at least $8/\pi^{2}$, or 81.1 per cent.

\paragraph{On ``strip $\lambda/(A^{2}\sin\theta)$ wide''.}
The full depth $D$ is an interval of $z$. By \eqref{proj}, an interval of $z$ becomes an interval of $s$ on division by $\sin\theta$:
\begin{equation}
w=\frac{D}{\sin\theta}=\frac{\lambda}{A^{2}\sin\theta}.
\label{width}
\end{equation}
This width is measured on the sample. Seen along the camera axis, the same strip has the width $w\cos\theta=\lambda\cot\theta/A^{2}$.

\paragraph{On ``resolution'': the band that the tilted surface sends through the lens.}
A plane wave whose direction has the component $\sigma$ along $s$ varies on the sample as $\exp(2\pi i\sigma s/\lambda)$. Its spatial frequency is $\sigma/\lambda$, and $\sigma$ is the cosine of the angle between the wave and the $s$ direction.

The camera axis makes the angle $\pi/2-\theta$ with the $s$ direction. Accepted waves lie within $\alpha$ of the axis, so their angles to the $s$ direction run from $\pi/2-\theta-\alpha$ to $\pi/2-\theta+\alpha$. Both ends are reached in the plane of incidence, and by the second premise both lie between 0 and $\pi$, where the cosine is monotonic. Hence $\sigma$ runs from $\sin(\theta-\alpha)$ to $\sin(\theta+\alpha)$, and the band of spatial frequencies has the width
\begin{equation}
B=\frac{\sin(\theta+\alpha)-\sin(\theta-\alpha)}{\lambda}
=\frac{2\sin\alpha\cos\theta}{\lambda}=\frac{2A\cos\theta}{\lambda}.
\label{band}
\end{equation}
No small-angle step enters here.

By the sampling theorem, a square-integrable amplitude whose spectrum lies in an interval of width $B$ is determined by samples spaced $1/B$. A wider spacing $\Delta>1/B$ fails. Two frequencies that differ by $1/\Delta<B$ then fit inside the band, and their waves agree at every sample. Multiplied by a common envelope of sufficiently narrow spectrum, they become two different square-integrable amplitudes with identical samples. The resolved element on the sample is therefore
\begin{equation}
d=\frac1B=\frac{\lambda}{2A\cos\theta}.
\label{element}
\end{equation}
The same argument for the transverse coordinate $x$ in the focal plane has direction cosines from $-A$ to $A$ and gives $\tfrac{1}{2}\lambda/A$. The tilt stretches this element by $1/\cos\theta$, in agreement with $x=s\cos\theta$.

\paragraph{On ``element'': it is not a period.}
Consider lines parallel to $y$ that repeat along $s$ with the period $p$. Their diffraction orders have $\sigma_m=\sin\theta+m\lambda/p$, and order 0 travels along the camera axis. Orders $+1$ and $-1$ enter the lens if, respectively,
\begin{equation}
\frac{\lambda}{p}\le A\cos\theta-(1-\cos\alpha)\sin\theta,\qquad
\frac{\lambda}{p}\le A\cos\theta+(1-\cos\alpha)\sin\theta .
\label{orders}
\end{equation}
The right-hand sides are $\sin(\theta+\alpha)-\sin\theta$ and $\sin\theta-\sin(\theta-\alpha)$, written out. To first order in $\alpha$ both conditions become $p\ge\lambda/(A\cos\theta)$, which is twice the element $d$. Under collimated illumination, one period at the limit of resolution then takes two elements. The number $N$ counts independent values of the complex amplitude, not line pairs.

\paragraph{On ``about $2\cot\theta/A$ elements''.}
Width and element are now both measured along $s$, so their quotient is a count:
\begin{equation}
N=\frac{w}{d}=\frac{\lambda}{A^{2}\sin\theta}\,\frac{2A\cos\theta}{\lambda}
=\frac{2\cot\theta}{A}.
\label{count}
\end{equation}
The sine comes from the depth and the cosine from the resolution. Dividing $w$ by the transverse element $\tfrac{1}{2}\lambda/A$ would mix a length on the sample with a length across the axis. It would give $2/(A\sin\theta)$, which is too large by the factor $1/\cos\theta$. The quotient $N$ need not be an integer, and the number of whole elements that fit end to end is its integer part.

\paragraph{On the same count, made on the detector.}
The strip is imaged with the width $Mw\cos\theta=M\lambda\cot\theta/A^{2}$, and the transverse element with the width $\tfrac{1}{2}M\lambda/A$. Their quotient is again \eqref{count}, so the magnification drops out.

The detector records an intensity, and this needs finer sampling than the amplitude. On the detector the amplitude occupies a band of width $2\sin\alpha/(M\lambda)$. The spectrum of its squared modulus is the autocorrelation of the amplitude spectrum, so it extends by this width to either side of zero and fills twice the band. With pixels treated as point samples, a sufficient pitch is
\begin{equation}
b=\frac{M\lambda}{4A}.
\label{pixel}
\end{equation}
At this pitch the strip covers two pixel columns per resolved element.

\paragraph{On ``about'': the count at finite aperture.}
If \eqref{quarter} is kept as it stands, the full depth is $\lambda/[2(1-\cos\alpha)]$. Division by $\sin\theta$ and multiplication by $B$ from \eqref{band} give
\begin{equation}
N_\alpha=\frac{\sin\alpha}{1-\cos\alpha}\cot\theta=\cot\frac{\alpha}{2}\,\cot\theta .
\label{finite}
\end{equation}
Since $\sin\alpha=2\sin(\alpha/2)\cos(\alpha/2)$, the ratio to the leading-order count is
\begin{equation}
\frac{N_\alpha}{N}=\frac{\sin\alpha}{2}\cot\frac{\alpha}{2}=\cos^{2}\frac{\alpha}{2}.
\label{ratio}
\end{equation}
The simple formula thus overstates the count by the fraction $\sin^{2}(\alpha/2)$ of itself.

\paragraph{On steep incidence: a lower bound.}
Both counts fall as $\theta$ rises, because $\cot\theta$ does. They do not reach zero within the premises. From $\theta<\pi/2-\alpha$ follows $\cot\theta>\tan\alpha$, and \eqref{finite} gives
\begin{equation}
N_\alpha>\cot\frac{\alpha}{2}\,\tan\alpha=1+\frac{1}{\cos\alpha}.
\end{equation}
Since $\cos\alpha<1$, the strip holds more than two elements as long as the whole cone clears the sample.

\paragraph{On ``independent of wavelength''.}
The wavelength cancels in \eqref{count} because $w$ and $d$ are both proportional to it at fixed $A$ and $\theta$. A shorter wavelength then gives a narrower strip with finer elements and the same count.

The statement changes if the element $d$ is held fixed instead. Equation \eqref{element} then requires $A=\tfrac{1}{2}\lambda/(d\cos\theta)$, and the count becomes
\begin{equation}
N=\frac{4d\cos\theta\cot\theta}{\lambda}.
\label{fixedd}
\end{equation}
Halving the wavelength at the same element size halves the aperture and doubles both the count and the strip width $Nd$.

\paragraph{On covering a longer field.}
Shift the sample by $\delta$ along the camera axis. The distance of a point from the focal plane becomes $z=s\sin\theta+\delta$, while its transverse position $x$ stays the same. The centre of the strip moves to $s=-\delta/\sin\theta$, and the image of each point keeps its place on the detector. A shift by $D$ moves the strip by exactly $w$. A field of length $L$ along $s$ is covered by strips laid end to end, and their number is the smallest integer not below $L/w$.

\paragraph{Illustration: photoresist residues imaged at 266 nm.}
A model instrument has $A=$ 0.15, $\theta=$ 60$^\circ$ and $M=$ 20. The sample carries residue lines parallel to $y$ with a period of 5 $\mu$m, over a field 100 $\mu$m long. These are data of the exercise, and no optical constant of the resist enters.

The full depth \eqref{depth} is 11.8 $\mu$m, and the strip \eqref{width} is 13.7 $\mu$m wide on the sample. The element \eqref{element} is 1.77 $\mu$m along the sample, against 0.887 $\mu$m across the camera axis. The count \eqref{count} is 7.70, so 7 whole elements fit side by side. The finite-aperture count \eqref{finite} is 7.65.

For the residue lines $\lambda/p$ is 0.0532. The limits in \eqref{orders} are 0.0652 for order $+1$ and 0.0848 for order $-1$, so both first orders enter the lens. The second orders, at twice the offset, are blocked. The sharp strip shows 2.73 periods of the lines.

The sufficient pixel pitch \eqref{pixel} is 8.87 $\mu$m. A detector with a pitch of 5 $\mu$m meets it and spreads the strip over 27.3 columns. Covering the whole field takes 8 exposures, with the sample moved by $D$ along the camera axis between them.